# SCAN exchange of the hydrogen atom and the norm fixing a1: a program that tests the result

```python
"""SCAN exchange of the exact hydrogen atom, compared with Ex = -5/16 hartree.

Result under test: for n(r) = exp(-2r)/pi, fully spin-polarized,
  Ex = -H0X*C * integral 4 r^2 exp(-8r/3) g(s) dr,
  C = 3/(4 pi) * (6 pi)^(1/3),  g(s) = 1 - exp(-A1/sqrt(s)),
  s = exp(2r/3)/(6 pi)^(1/3),
and the published A1 makes Ex agree with the exact value.
Symbols: r radius (bohr), n density, s reduced gradient of 2n,
tau kinetic energy density, vH Hartree potential; energies in hartree.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from pyscf.dft import libxc

H0X = 1.174
A1 = 4.9479
R_MAX = 40.0
EXACT = -5.0 / 16.0
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
POLARIZED = 6.0 * math.pi      # kF^3 at the nucleus, spin-scaled density
UNPOLARIZED = 3.0 * math.pi    # kF^3 at the nucleus, without spin scaling


def density(r):
    return np.exp(-2.0 * r) / np.pi


def orbital_1s(r):
    return np.exp(-r) / np.sqrt(np.pi)


def orbital_2s(r):
    return (1.0 - r / 2.0) * np.exp(-r / 2.0) / np.sqrt(8.0 * np.pi)


def slope(function, r):
    """Derivative by a complex step, free of subtraction error."""
    return np.imag(function(r + 1e-30j)) / 1e-30


def reduced_gradient(r, kf_cubed=POLARIZED):
    return np.exp(2.0 * r / 3.0) / kf_cubed ** (1.0 / 3.0)


def g_factor(s, a1=A1):
    return -np.expm1(-a1 / np.sqrt(s))


def scan_per_electron(r, a1=A1, kf_cubed=POLARIZED):
    s = reduced_gradient(r, kf_cubed)
    return -3.0 / (4.0 * np.pi * s) * H0X * g_factor(s, a1)


def radial_integrand(r, a1=A1, kf_cubed=POLARIZED):
    return (4.0 * np.pi * r**2 * density(r)
            * scan_per_electron(r, a1, kf_cubed))


def integrate(function, lower=0.0, upper=R_MAX):
    return quad(function, lower, upper, epsabs=1e-13, epsrel=1e-11,
                limit=200)[0]


def scan_energy(a1=A1, kf_cubed=POLARIZED):
    return integrate(lambda r: radial_integrand(r, a1, kf_cubed))


# Exact exchange from electrostatics: charge inside r plus outer shells.
def hartree_potential(r):
    inside = integrate(lambda x: 4 * np.pi * x**2 * density(x), 0.0, r)
    outside = integrate(lambda x: 4 * np.pi * x * density(x), r, R_MAX)
    return inside / r + outside


exact_numeric = -0.5 * quad(
    lambda r: 4 * np.pi * r**2 * density(r) * hartree_potential(r),
    0.0, R_MAX, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
assert abs(exact_numeric - EXACT) < 1e-8
for radius in (0.3, 1.0, 3.0):
    closed = (1 - (1 + radius) * math.exp(-2 * radius)) / radius
    assert abs(hartree_potential(radius) - closed) < 1e-9

# Kinetic energy density: one orbital against two orbitals.
nodes, weights = np.polynomial.legendre.leggauss(200)
grid = 8.0 * (nodes + 1.0)
weights = 8.0 * weights
n_grid = density(grid)
dn_grid = slope(density, grid)
tau_grid = 0.5 * slope(orbital_1s, grid) ** 2
tau_single = dn_grid**2 / (8.0 * n_grid)
assert np.allclose(tau_grid, tau_single, rtol=1e-11, atol=0.0)


def two_orbital_density(r):
    return orbital_1s(r) ** 2 + orbital_2s(r) ** 2


tau_two = 0.5 * (slope(orbital_1s, 1.0)**2 + slope(orbital_2s, 1.0)**2)
tau_two_w = (slope(two_orbital_density, 1.0) ** 2
             / (8.0 * two_orbital_density(1.0)))
tau_ratio = tau_two / tau_two_w
assert tau_ratio > 1.0001

# Independent SCAN code; it receives tau and forms alpha by itself.
zero = np.zeros_like(grid)
rho_up = np.array([n_grid, zero, zero, dn_grid, zero, tau_grid])
rho_down = np.zeros_like(rho_up)
eps_pol = libxc.eval_xc("MGGA_X_SCAN", (rho_up, rho_down),
                        spin=1, deriv=1)[0]
eps_unpol = libxc.eval_xc("MGGA_X_SCAN", rho_up, spin=0, deriv=1)[0]
shell = weights * 4.0 * np.pi * grid**2 * n_grid
libxc_energy = float(np.dot(shell, eps_pol))
libxc_unpol = float(np.dot(shell, eps_unpol))
near = grid < 8.0
assert np.allclose(eps_pol[near], scan_per_electron(grid[near]),
                   rtol=1e-6, atol=0.0)

energy = scan_energy()
unpol_energy = scan_energy(kf_cubed=UNPOLARIZED)
assert abs(energy - libxc_energy) < 1e-7
assert abs(unpol_energy - libxc_unpol) < 1e-7
assert abs(unpol_energy - EXACT) > 0.03

# Local spin-density limit: closed form against libxc.
prefactor = 3.0 / (4.0 * math.pi) * POLARIZED ** (1.0 / 3.0)
lsda = -prefactor * 27.0 / 64.0
eps_lsda = libxc.eval_xc("LDA_X", (n_grid, np.zeros_like(n_grid)),
                         spin=1, deriv=1)[0]
assert abs(float(np.dot(shell, eps_lsda)) - lsda) < 1e-7

# Series for the reduction caused by g, against quadrature.
series_a = A1 * POLARIZED ** (1.0 / 6.0)
reduction = math.fsum((-series_a)**k / math.factorial(k)
                      * (8.0 / (k + 8.0))**3 for k in range(90))
series_energy = H0X * lsda * (1.0 - reduction)
assert abs(series_energy - energy) < 1e-10

# The published parameters are rounded, so agreement is finite.
assert abs(energy - EXACT) < 1e-5
limit_energy = H0X * lsda
assert limit_energy < EXACT
trial_a1 = np.linspace(0.2, 20.0, 40)
trial_energies = np.array([scan_energy(a) for a in trial_a1])
assert np.all(np.diff(trial_energies) < 0.0)
a1_root = brentq(lambda a: scan_energy(a) - EXACT, 1.0, 20.0,
                 xtol=1e-11)
assert abs(a1_root - A1) < 5e-3


def sensitivity_integrand(r):
    s = reduced_gradient(r)
    return (4 * r**2 * np.exp(-8 * r / 3) / np.sqrt(s)
            * np.exp(-A1 / np.sqrt(s)))


sensitivity = -H0X * prefactor * integrate(sensitivity_integrand)
difference = (scan_energy(A1 + 0.01) - scan_energy(A1 - 0.01)) / 0.02
assert abs(sensitivity - difference) < 1e-6

# Uniform radial grid and its order of convergence.
simpson_rows = []
for step in (0.2, 0.1, 0.05):
    points = np.linspace(0.0, 20.0, int(round(20.0 / step)) + 1)
    value = simpson(radial_integrand(points), x=points)
    simpson_rows.append((step, value, value - energy))
error_ratio = simpson_rows[1][2] / simpson_rows[2][2]
assert 14.0 < error_ratio < 18.0

# Local energies in the conventional choice -vH/2.
local_rows = []
for radius in (0.25, 0.5, 1.0, 2.0, 4.0):
    s_value = reduced_gradient(radius)
    local_rows.append((radius, s_value, g_factor(s_value),
                       scan_per_electron(radius),
                       -0.5 * hartree_potential(radius)))
assert local_rows[0][3] < local_rows[0][4]
assert local_rows[-1][3] > local_rows[-1][4]

print(f"h0x = {H0X:.3f} (dimensionless)")
print(f"published a1 = {A1:.4f} (dimensionless)")
print(f"hartree in eV = {HARTREE_EV:.6f} eV")
print(f"exact Ex, closed form = {EXACT:.7f} hartree")
print(f"exact Ex, electrostatic quadrature = {exact_numeric:.7f} hartree")
print(f"exact Ex = {EXACT * HARTREE_EV:.5f} eV")
print(f"s at nucleus = {reduced_gradient(0.0):.5f} (dimensionless)")
print(f"prefactor 3(6pi)^(1/3)/(4pi) = {prefactor:.6f} hartree")
print(f"LSDA radial integral 27/64 = {27 / 64:.6f} (dimensionless)")
print(f"LSDA Ex = {lsda:.7f} hartree")
print(f"h0x times LSDA Ex = {limit_energy:.7f} hartree")
print(f"series argument a = {series_a:.5f} (dimensionless)")
print(f"reduction Q(a) = {reduction:.7f} (dimensionless)")
print(f"SCAN Ex, quadrature = {energy:.8f} hartree")
print(f"SCAN Ex, series = {series_energy:.8f} hartree")
print(f"SCAN Ex, libxc = {libxc_energy:.8f} hartree")
print(f"SCAN Ex = {energy * HARTREE_EV:.5f} eV")
print(f"SCAN minus exact = {energy - EXACT:.3e} hartree")
print(f"a1 meeting norm exactly = {a1_root:.6f} (dimensionless)")
print(f"root a1 minus published a1 = {a1_root - A1:.3e} (dimensionless)")
print(f"dEx/da1 = {sensitivity:.6f} hartree")
print(f"unpolarized mistake, Ex = {unpol_energy:.7f} hartree")
print(f"mistake minus exact = {unpol_energy - EXACT:.6f} hartree")
print(f"1s+2s at 1 bohr, tau/tau_W = {tau_ratio:.5f} (dimensionless)")
print("r (bohr), s, gx, SCAN eps_x (hartree), -vH/2 (hartree)")
for row in local_rows:
    print("%.2f  %.5f  %.6f  %.6f  %.6f" % row)
print("Simpson step (bohr), Ex (hartree), error (hartree)")
for row in simpson_rows:
    print("%.2f  %.8f  %.3e" % row)
print(f"Simpson error ratio, 0.10 to 0.05 bohr = {error_ratio:.3f}")
print("all assertions hold")
```

Printed output:

```
h0x = 1.174 (dimensionless)
published a1 = 4.9479 (dimensionless)
hartree in eV = 27.211386 eV
exact Ex, closed form = -0.3125000 hartree
exact Ex, electrostatic quadrature = -0.3125000 hartree
exact Ex = -8.50356 eV
s at nucleus = 0.37575 (dimensionless)
prefactor 3(6pi)^(1/3)/(4pi) = 0.635348 hartree
LSDA radial integral 27/64 = 0.421875 (dimensionless)
LSDA Ex = -0.2680375 hartree
h0x times LSDA Ex = -0.3146760 hartree
series argument a = 8.07181 (dimensionless)
reduction Q(a) = 0.0069198 (dimensionless)
SCAN Ex, quadrature = -0.31249852 hartree
SCAN Ex, series = -0.31249852 hartree
SCAN Ex, libxc = -0.31249852 hartree
SCAN Ex = -8.50352 eV
SCAN minus exact = 1.485e-06 hartree
a1 meeting norm exactly = 4.948699 (dimensionless)
root a1 minus published a1 = 7.987e-04 (dimensionless)
dEx/da1 = -0.001860 hartree
unpolarized mistake, Ex = -0.2469929 hartree
mistake minus exact = 0.065507 hartree
1s+2s at 1 bohr, tau/tau_W = 1.01671 (dimensionless)
r (bohr), s, gx, SCAN eps_x (hartree), -vH/2 (hartree)
0.25  0.44390  0.999405  -0.631014  -0.483673
0.50  0.52440  0.998922  -0.533884  -0.448181
1.00  0.73186  0.996923  -0.381779  -0.364665
2.00  1.42547  0.984144  -0.193499  -0.236263
4.00  5.40777  0.880890  -0.045654  -0.124790
Simpson step (bohr), Ex (hartree), error (hartree)
0.20  -0.31287781  -3.793e-04
0.10  -0.31252430  -2.578e-05
0.05  -0.31250016  -1.646e-06
Simpson error ratio, 0.10 to 0.05 bohr = 15.666
all assertions hold
```
